# Effective process time of a failing tool

A job occupies a failing tool for its own processing time plus the duration of every repair that interrupts it. The problems below find the mean and variance of this sum, carry them into the waiting time in front of the tool, and apply the results to a tungsten deposition tool with frequent robot faults.

The squared coefficient of variation (SCV) of a positive random variable $X$ is $\operatorname{Var}X/(\mathrm{E}X)^2$. The model has five premises.

1. The tool handles one job at a time. The *natural time* $T$ of a job, the time it needs without interruption, has mean $t$ and SCV $c_0^2$.
2. The running times between failures are exponential with mean $f=1/\lambda$. The failure clock advances during processing and stands still while the tool is idle or under repair.
3. A repair time $R$, counted from the failure until processing continues, has mean $m$ and SCV $c_r^2$.
4. After a repair the job resumes where it stopped. No work is lost or repeated, and no job is scrapped.
5. All natural times, running times between failures and repair times are mutually independent. The times of each kind share one distribution with finite variance.

If $N$ failures strike a job, its downtime $D$ and its *effective time* $T_e$ are

$$D=\sum_{j=1}^{N}R_j,\qquad T_e=T+D, \tag{1}$$

with $D=0$ for $N=0$. The mean and SCV of $T_e$ are written $t_e$ and $c_e^2$. We use the laws of total expectation and total variance, which hold for any $Y$ of finite variance:

$$\mathrm{E}Y=\mathrm{E}\big[\mathrm{E}(Y\mid X)\big],\qquad \operatorname{Var}Y=\mathrm{E}\big[\operatorname{Var}(Y\mid X)\big]+\operatorname{Var}\big[\mathrm{E}(Y\mid X)\big]. \tag{2}$$

## Problem 1. The number of failures in a job

Show that the effective times of successive jobs are independent and identically distributed. Then find the distribution, mean and variance of $N$ for a job of natural time $T=s$.

**Solution.** Suppose that the tool has run for a time $a$ since its last failure when a job starts. The probability that it survives a further running time $x$ is

$$\frac{e^{-\lambda(a+x)}}{e^{-\lambda a}}=e^{-\lambda x},$$

whatever the value of $a$. Every job therefore meets a failure clock that is statistically new. Its natural time and its repair times are independent of the past by premise 5, so successive effective times are independent and identically distributed.

Measured in running time from the start of the job, the $k$th failure occurs at a sum of $k$ independent exponential times, which has the Erlang density $\lambda^k x^{k-1}e^{-\lambda x}/(k-1)!$. The job suffers $k\ge1$ failures if the $k$th occurs at some $x<s$ and the tool then survives the remaining $s-x$:

$$P(N=k\mid T=s)=\int_0^s\frac{\lambda^k x^{k-1}e^{-\lambda x}}{(k-1)!}\,e^{-\lambda(s-x)}\,dx=\frac{(\lambda s)^k}{k!}\,e^{-\lambda s}.$$

The last expression also gives the survival probability $e^{-\lambda s}$ for $k=0$. This is the Poisson distribution. Summing $k$ and $k(k-1)$ against it gives $\lambda s$ and $(\lambda s)^2$, so that

$$\mathrm{E}(N\mid T=s)=\operatorname{Var}(N\mid T=s)=\lambda s. \tag{3}$$

## Problem 2. Downtime and availability

Find the mean and variance of the downtime of a job with $T=s$. Express them through the availability $A$, defined as the long-run share of running time in the tool's busy time, where busy time is running time plus repair time.

**Solution.** Given $N=k$, the downtime is a sum of $k$ independent repair times, with mean $km$ and variance $km^2c_r^2$. Apply (2), conditioning on $N$, and insert (3):

$$\mathrm{E}(D\mid T=s)=\lambda s\,m,$$

$$\operatorname{Var}(D\mid T=s)=\lambda s\,m^2c_r^2+m^2\lambda s=\lambda s\,m^2(1+c_r^2). \tag{4}$$

In the factor $1+c_r^2$, the 1 comes from the scatter in the number of repairs and $c_r^2$ from the scatter in their lengths.

Over many cycles of running and repair, the law of large numbers makes the running time per cycle tend to $f$ and the repair time per cycle tend to $m$. Hence

$$A=\frac{f}{f+m}=\frac{1}{1+\lambda m},\qquad \lambda m=\frac{1-A}{A}. \tag{5}$$

Idle time enters neither the numerator nor the denominator. The downtime of the job has mean $s(1-A)/A$ and variance $sm(1+c_r^2)(1-A)/A$.

## Problem 3. The effective mean and variability

Let the natural time be random. Find $t_e$ and $c_e^2$ in terms of $t$, $c_0^2$, $A$, $m$ and $c_r^2$, and split the variance of $T_e$ into components. Does the availability suffice to fix the variability that failures add?

**Solution.** A longer job is exposed to more failures, so $T$ and $D$ are correlated. Conditioning on $T$ takes this into account. From (1), (4) and (5),

$$\mathrm{E}(T_e\mid T)=T(1+\lambda m)=\frac{T}{A},\qquad \operatorname{Var}(T_e\mid T)=\lambda T m^2(1+c_r^2).$$

The mean of the first expression is $t/A$ and its variance is $c_0^2t^2/A^2$. The mean of the second is $\lambda tm^2(1+c_r^2)$. By (2),

$$\operatorname{Var}T_e=\underbrace{\frac{c_0^2t^2}{A^2}}_{\text{natural time}}+\underbrace{\lambda t\,m^2}_{\text{number of failures}}+\underbrace{\lambda t\,m^2c_r^2}_{\text{repair length}}. \tag{6}$$

Divide by $t_e^2=t^2/A^2$. The first component gives $c_0^2$. The other two give $A^2\lambda m^2(1+c_r^2)/t$, and $A^2\lambda m=A(1-A)$ by (5). Under premises 1 to 5, therefore,

$$\boxed{\;t_e=\frac{t}{A},\qquad c_e^2=c_0^2+(1+c_r^2)\,A(1-A)\,\frac{m}{t}\;} \tag{7}$$

The derivation used no condition on the size of $\lambda t$ or $m/t$, and no property of the natural and repair times beyond their independence and their first two moments.

The availability fixes the ratio $t_e/t$ but does not fix the added variability. At given $A$, $t$ and $c_r^2$, the excess $c_e^2-c_0^2$ is proportional to $m$. Of two tools that agree in these three quantities and in $c_0^2$, the one with rarer and longer failures has the larger $c_e^2$. In the limit $m\to0$ at fixed $\lambda m$ the excess vanishes, and the failures stretch every job by the factor $1/A$.

## Problem 4. The whole distribution

For $z\ge0$ let $\varphi_0(z)$, $\varphi_r(z)$ and $\varphi_e(z)$ be the Laplace transforms $\mathrm{E}\,e^{-zX}$ of $X=T$, $R$ and $T_e$. Express $\varphi_e$ through the other two and recover (7). Check the result by a separate argument for exponential natural and repair times.

**Solution.** Given $T=s$ and $N=k$, independence makes the transform of $T_e$ equal to $e^{-zs}\varphi_r(z)^k$. The Poisson average over $k$ is

$$e^{-zs}e^{-\lambda s}\sum_{k=0}^{\infty}\frac{[\lambda s\,\varphi_r(z)]^k}{k!}=e^{-s\psi(z)},\qquad \psi(z)=z+\lambda[1-\varphi_r(z)].$$

Averaging over $s$ gives

$$\varphi_e(z)=\varphi_0\big(\psi(z)\big). \tag{8}$$

To second order in $z$, the moments of $R$ and $T$ give

$$\psi=\frac{z}{A}-\frac{\lambda m^2(1+c_r^2)}{2}z^2,\qquad \varphi_0(\psi)=1-t\psi+\frac{t^2(1+c_0^2)}{2}\psi^2.$$

Comparison with $\varphi_e=1-t_ez+\tfrac12\mathrm{E}(T_e^2)z^2$ yields $t_e=t/A$ and

$$\mathrm{E}(T_e^2)=\frac{t^2(1+c_0^2)}{A^2}+\lambda t\,m^2(1+c_r^2). \tag{9}$$

Subtracting $t_e^2$ returns (6), and with it (7).

For the check, let $T$ and $R$ be exponential with rates $\mu=1/t$ and $\nu=1/m$. A running job either finishes, at rate $\mu$, or is interrupted, at rate $\lambda$. After a repair its remaining effective time has the original distribution, because the exponential has no memory. Conditioning on the first event gives

$$\varphi_e=\frac{\mu}{z+\mu+\lambda}+\frac{\lambda}{z+\mu+\lambda}\,\frac{\nu}{z+\nu}\,\varphi_e .$$

The solution is

$$\varphi_e(z)=\left[1+tz+\frac{\lambda t\,mz}{1+mz}\right]^{-1},$$

which is (8) with $\varphi_0=1/(1+tz)$ and $\varphi_r=1/(1+mz)$. Its expansion gives $c_e^2=1+2\,(1-A)\,A\,m/t$, which is (7) with $c_0^2=c_r^2=1$.

## Problem 5. Several failure modes

The tool has independent failure modes $i=1,\dots,n$. Each obeys premises 2 to 5, with rate $\lambda_i$, mean repair time $m_i$ and repair SCV $c_i^2$, and all failure clocks stop during any repair. Find the contribution of each mode to the downtime and to the variance.

**Solution.** On the axis of running time, the superposition of independent Poisson processes is a Poisson process of rate $\lambda=\sum_i\lambda_i$. Each failure belongs to mode $i$ with probability $\lambda_i/\lambda$, independently of the others. The tool thus has a single merged mode whose repair time is a mixture, with first and second moments

$$m=\sum_i\frac{\lambda_i}{\lambda}m_i,\qquad m^2(1+c_r^2)=\sum_i\frac{\lambda_i}{\lambda}m_i^2(1+c_i^2). \tag{10}$$

Define for each mode the mean downtime and the downtime variance per unit running time,

$$d_i=\lambda_im_i,\qquad b_i=\lambda_im_i^2(1+c_i^2).$$

Here $d_i$ is a pure number and $b_i$ is a time. Inserting (10) in (5) and (6) gives

$$\frac1A=1+\sum_id_i,\qquad c_e^2=c_0^2+\frac{A^2}{t}\sum_ib_i, \tag{11}$$

where $A$ is the availability of the whole tool. The modes share the downtime in proportion to $d_i$ and the added variability in proportion to $b_i$. Since $b_i/d_i=m_i(1+c_i^2)$ can differ from mode to mode, the two rankings can differ.

## Problem 6. The wait in front of the tool

Jobs arrive in a Poisson stream of rate $r$, independent of the tool, and are served in order of arrival from an unlimited buffer. The utilization $u=rt_e$ is less than 1.

(a) Find the stationary mean wait $W$ before processing starts.

(b) Mode $i$ can be improved by dividing either its failure rate or all its repair times by a factor $q>1$. Which choice gives the shorter wait?

**Solution.** (a) By premise 2, a job that finds the tool empty finds it in working order. By Problem 1, the effective times are independent and identically distributed. The system is therefore a single-server queue with Poisson arrivals and service time $T_e$.

Poisson arrivals see time averages. An arriving job waits for the remainder of the job in service and for all the jobs queued ahead of it. During one service the remaining time falls linearly from $T_e$ to zero, so its time integral is $T_e^2/2$. Services occur at rate $r$, which makes the time-averaged remainder $r\,\mathrm{E}(T_e^2)/2$. By Little's law the mean number of waiting jobs is $rW$, and each needs $t_e$ on average. Thus

$$W=\tfrac12r\,\mathrm{E}(T_e^2)+uW.$$

With $\mathrm{E}(T_e^2)=t_e^2(1+c_e^2)$ this gives the Pollaczek–Khinchine formula,

$$W=\frac{r\,\mathrm{E}(T_e^2)}{2(1-u)}=\frac{1+c_e^2}{2}\,\frac{u}{1-u}\,t_e. \tag{12}$$

(b) Both changes replace $d_i$ by $d_i/q$. They lead to the same availability, the same effective mean and the same new utilization $u'$. Dividing the rate replaces $b_i$ by $b_i/q$. Dividing the repair times leaves $c_i^2$ unchanged and replaces $b_i$ by $b_i/q^2$. By (9) and (10), mode $i$ enters $\mathrm{E}(T_e^2)$ through $A$ and through the term $tb_i$, so

$$W_{\text{rarer}}-W_{\text{shorter}}=\frac{r\,t\,b_i}{2(1-u')}\,\frac{q-1}{q^2}>0, \tag{13}$$

with $b_i$ taken before the change. For the same gain in availability, shorter repairs give the shorter wait.

## Problem 7. A tungsten deposition tool with robot faults

A model tungsten deposition tool processes one lot of wafers at a time. A fault of its wafer-handling robot halts the whole tool, and the lot resumes after recovery with no deposition repeated. Premises 1 to 5 and the queue of Problem 6 are taken to hold. All parameters in the table are assumed, and the results here and in the remaining problems belong to this model.

| Assumed parameter | Value |
|---|---|
| Mean natural time of a lot, $t$ | 50 min |
| SCV of the natural time, $c_0^2$ | 0.04 |
| Mean running time between robot faults, $f$ | 150 min |
| Mean recovery time, $m$ | 30 min |
| SCV of the recovery time, $c_r^2$ | 2 |
| Mean time between lot arrivals, $1/r$ | 75 min |

(a) Find $A$, $t_e$, $c_e^2$ and the variance components.

(b) Find the mean wait. How much of its excess over a fault-free tool would be missed by replacing $t$ with $t/A$ while keeping the SCV at $c_0^2$?

**Solution.** (a) A lot meets on average $\lambda t$ = 0.333 faults. Equation (5) gives $A$ = 0.833, and (7) gives $t_e$ = 60 min. The faults add

$$(1+c_r^2)\,A(1-A)\,\frac{m}{t}$$

to the SCV, a term that equals 0.250, so $c_e^2$ = 0.290. They raise the mean by 20 percent and multiply the SCV by 7.25. The standard deviation grows from 10 min to 32.3 min. Equation (6) divides the variance as follows.

| Component | Variance (min²) | Share (percent) |
|---|---|---|
| Natural time, stretched by $1/A$ | 144 | 13.8 |
| Number of faults | 300 | 28.7 |
| Length of recoveries | 600 | 57.5 |

The total is 1044 min², and the scatter of the recovery times is its largest component.

(b) The utilization is $u$ = 0.800, and (12) gives $W$ = 154.8 min. Without faults the utilization would be 0.667 and the wait 52.0 min. Stretching the mean to $t/A$ while keeping $c_0^2$ gives 124.8 min. Of the total increase of 102.8 min, the longer mean thus accounts for 72.8 min, and the remaining 30.0 min would be missed.

## Problem 8. Three remedies for the robot

Compare three changes to the tool of Problem 7 at the same arrival rate: halving the fault rate, halving every recovery time, and giving every recovery the fixed duration $m$.

**Solution.** The first change doubles $f$. The second halves $m$ at fixed $c_r^2$. The third sets $c_r^2=0$ and leaves $A$ as it was. Equations (5), (7) and (12) give the following values.

| Case | $A$ | $t_e$ (min) | $c_e^2$ | $u$ | $W$ (min) |
|---|---|---|---|---|---|
| Unchanged | 0.833 | 60 | 0.290 | 0.800 | 154.8 |
| Fault rate halved | 0.909 | 55 | 0.189 | 0.733 | 89.9 |
| Recovery times halved | 0.909 | 55 | 0.114 | 0.733 | 84.3 |
| Fixed recovery time | 0.833 | 60 | 0.123 | 0.800 | 134.8 |

The first two remedies reach the same availability, but the excess $c_e^2-c_0^2$ left by faster recovery is half of that left by rarer faults. Their waits differ by 5.6 min, in agreement with (13) for $q$ = 2.

A fixed recovery time gives a smaller $c_e^2$ than halving the fault rate and yet a longer wait, because it leaves the factor $t_e\,u/(1-u)$ in (12) unchanged. Of the three remedies, halving the recovery times gives the shortest wait.

## Problem 9. Robot faults beside a rare chamber failure

Call the robot faults of Problem 7 mode 1. Add a chamber failure as mode 2, with an assumed mean running time between failures of 12000 min, an assumed mean repair time of 480 min and an assumed repair SCV of 1. Find the effective time and the wait. Which mode should be eliminated to lower $c_e^2$ the most, and which to lower $W$ the most?

**Solution.** For the robot, $d_1$ = 0.200 and $b_1$ = 18 min. For the chamber, $d_2$ = 0.0400 and $b_2$ = 38.4 min. The robot causes 98.8 percent of the failures and 83.3 percent of the downtime, but 31.9 percent of the added variability.

Equation (11) gives $A$ = 0.806 and $c_e^2$ = 0.774. The same SCV follows from (7) with the merged repair parameters of (10), $m$ = 35.6 min and $c_r^2$ = 5.61. Dropping one mode at a time from the sums in (11) and applying (12) gives the comparison.

| Modes present | $t_e$ (min) | $c_e^2$ | $u$ | $W$ (min) |
|---|---|---|---|---|
| Robot and chamber | 62 | 0.774 | 0.827 | 262.2 |
| Robot alone | 60 | 0.290 | 0.800 | 154.8 |
| Chamber alone | 52 | 0.750 | 0.693 | 102.9 |

Eliminating the chamber failure lowers $c_e^2$ the most. The wait, however, is proportional to $\mathrm{E}(T_e^2)/(1-u)$. The second moment is 4644 min² with the robot mode alone and 4732 min² with the chamber mode alone, while the idle fractions $1-u$ are 0.200 and 0.307. The ratio of the idle fractions exceeds the ratio of the second moments and decides the comparison. At the assumed arrival rate, eliminating the robot faults saves 159.3 min of waiting per lot, against 107.4 min for eliminating the chamber failure.